\section*{Collisional broadening and the validity limit of the golden rule}

\textbf{Conventions.} Electron energies are kinetic energies measured from the conduction-band edge. The band is parabolic and its final states are empty. Self-energies are retarded, so $\operatorname{Im}\Sigma\le 0$. The half-width at half-maximum of a level is $\Gamma=|\operatorname{Im}\Sigma|$, and $q>0$ is the elementary charge.

\subsection*{Problem 1. The rate as a self-energy}
A state $i$ of energy $E$ is coupled by matrix elements $V_f$ to a continuum of states $f$ with total energies $E_f$. The states $f$ are not coupled to each other. Find the decay rate of $i$ to lowest order.

\textbf{Solution.} The resolvent obeys $(z-H)G=1$. Its column $i$ gives
\begin{equation}
(z-E)G_{ii}-\sum_f V_f^*G_{fi}=1,\qquad (z-E_f)G_{fi}=V_fG_{ii}.
\end{equation}
Elimination of $G_{fi}$ yields
\begin{equation}
G_{ii}(z)=\frac{1}{z-E-\Sigma(z)},\qquad \Sigma(z)=\sum_f\frac{|V_f|^2}{z-E_f}.
\label{eq:sigma}
\end{equation}
Let $\Sigma$ be nearly constant over an energy range of order $|\Sigma|$ around $E$. It may then be replaced by its on-shell value $\Sigma(E+i0)=\Delta-i\Gamma$. For $t>0$ the amplitude is
\begin{equation}
c_i(t)=e^{-i(E+\Delta)t/\hbar}\,e^{-\Gamma t/\hbar},
\end{equation}
because its transform $(i\hbar)^{-1}\int_0^\infty e^{iE't/\hbar}c_i(t)\,dt$ equals $1/(E'-E-\Delta+i\Gamma)$. The probability $|c_i|^2$ decays as $e^{-2\Gamma t/\hbar}$. With $\operatorname{Im}\,(u+i0)^{-1}=-\pi\delta(u)$ this becomes
\begin{equation}
\frac{\hbar}{\tau}=2|\operatorname{Im}\Sigma(E)|=2\pi\sum_f|V_f|^2\,\delta(E-E_f),
\label{eq:golden}
\end{equation}
which is the golden rule. The full width of the level is $2\Gamma=\hbar/\tau$.

\subsection*{Problem 2. A broadened final state}
The electron emits a phonon of energy $\hbar\omega_0$. The squared matrix element is $(n+1)|M|^2$, with $n$ the phonon occupation and $M$ independent of the electron states. The density of final states is $g_0\sqrt{\varepsilon}$. Find the emission rate when every final state has the same half-width $\Gamma$.

\textbf{Solution.} Set $x=E-\hbar\omega_0$. The sharp rule (\ref{eq:golden}) gives
\begin{equation}
\frac{\hbar}{\tau}=\kappa\sqrt{\frac{x}{\hbar\omega_0}}\quad(x>0),\qquad \kappa=2\pi(n+1)|M|^2g_0\sqrt{\hbar\omega_0},
\label{eq:sharp}
\end{equation}
and zero for $x<0$. If the final state decays in turn, the elimination of Problem 1 is repeated for it, and the denominator in (\ref{eq:sigma}) becomes $x-\varepsilon+i\Gamma$, with the level shift absorbed in $\varepsilon$. The delta function is thereby replaced by a Lorentzian, and $\sqrt{x}$ by
\begin{equation}
S(x,\Gamma)=\int_0^\infty\!\sqrt{\varepsilon}\;\frac{\Gamma/\pi}{(x-\varepsilon)^2+\Gamma^2}\,d\varepsilon .
\end{equation}
Put $\varepsilon=k^2$ and $z=x+i\Gamma$. The integrand is even in $k$, and for real $k$ one has $\operatorname{Im}[k^2/(k^2-z)]=\operatorname{Im}[z/(k^2-z)]$. Hence
\begin{equation}
S=\frac1\pi\operatorname{Im}\int_{-\infty}^{\infty}\frac{z\,dk}{k^2-z}
=\frac1\pi\operatorname{Im}\left(i\pi\sqrt z\right)=\operatorname{Re}\sqrt{z},
\end{equation}
where the contour is closed around the pole $k=\sqrt z$ in the upper half-plane. Since $(\operatorname{Re}\sqrt z)^2=(|z|+x)/2$,
\begin{equation}
S(x,\Gamma)=\sqrt{\frac{\sqrt{x^2+\Gamma^2}+x}{2}} .
\label{eq:S}
\end{equation}

\subsection*{Problem 3. Above, at and below threshold}
Expand (\ref{eq:S}) for $|x|\gg\Gamma$ on both sides of the threshold, and give its value at $x=0$.

\textbf{Solution.} Above threshold, $\sqrt{x^2+\Gamma^2}\simeq x+\Gamma^2/(2x)$, so
\begin{equation}
S\simeq\sqrt{x}\left(1+\frac{\Gamma^2}{8x^2}\right).
\label{eq:above}
\end{equation}
At threshold $S=\sqrt{\Gamma/2}$. Below threshold, multiply and divide the radicand by $\sqrt{x^2+\Gamma^2}+|x|$:
\begin{equation}
S=\frac{\Gamma}{\sqrt{2\left(\sqrt{x^2+\Gamma^2}+|x|\right)}}\simeq\frac{\Gamma}{2\sqrt{|x|}} .
\label{eq:tail}
\end{equation}
The correction is of second order in $\Gamma$ above threshold and of first order below it.

\subsection*{Problem 4. Detailed balance and the validity limit}
Electrons of sharp energies $\varepsilon$ and $\varepsilon'$ exchange phonons with a lattice at temperature $T$, at rates containing the Lorentzian of Problem 2. Compare the two opposite flows when the electrons have the occupation $e^{-\varepsilon/k_BT}$, and deduce when the delta function may be used.

\textbf{Solution.} Let $\delta=\varepsilon-\varepsilon'-\hbar\omega_0$. Emission $\varepsilon\to\varepsilon'$ carries the factor $n+1$, and absorption $\varepsilon'\to\varepsilon$ the factor $n$. Both carry the same $|M|^2$ and the same Lorentzian, which is even in $\delta$. With $(n+1)/n=e^{\hbar\omega_0/k_BT}$ the ratio of the flows is
\begin{equation}
\frac{\text{emission}}{\text{absorption}}=e^{-(\varepsilon-\varepsilon')/k_BT}\,\frac{n+1}{n}=e^{-\delta/k_BT}.
\label{eq:db}
\end{equation}
The sharp rule has $\delta=0$ and satisfies detailed balance. The Lorentzian admits $\delta\neq0$ and violates it. An electron below threshold has $\delta=x-\varepsilon'\le x<0$ for every final state, so emission exceeds absorption by at least $e^{|x|/k_BT}$ in each pair of the tail (\ref{eq:tail}).

Two conditions follow for the delta function.
\begin{itemize}
\item \emph{Rates.} By (\ref{eq:above}) the emission rate keeps its sharp value if $\Gamma\ll x$, where $2x$ is the energy scale $S/(dS/dx)$ of the sharp rate.
\item \emph{Occupations.} For an occupation $e^{-\varepsilon/\theta}$, the values at the two half-maximum points $x\pm\Gamma$ differ by the factor $e^{2\Gamma/\theta}$. This factor is close to 1 if $2\Gamma\ll\theta$. In equilibrium $\theta=k_BT$, and (\ref{eq:db}) at half-maximum is then close to 1 as well.
\end{itemize}
With $2\Gamma=\hbar/\tau$ both conditions read
\begin{equation}
\frac{\hbar}{\tau}\ll 2x,\qquad \frac{\hbar}{\tau}\ll\theta .
\label{eq:crit}
\end{equation}

\subsection*{Problem 5. The width set by a field}
Conduction electrons of mass $m$ in an oxide are heated by a field $F$ and lose energy by the emission of Problem 2. The lattice is cold, $n=0$. Averages are replaced by values at the mean energy. Use the sharp rule to find $\hbar/\tau$, the mean $\bar x$ and the occupation scale $\theta$.

\textbf{Solution.} Since $M$ does not depend on direction, each emission leaves a mean velocity of zero. The time since the last emission is distributed as $e^{-t/\tau}/\tau$, so the drift velocity is $qF\tau/m$. In the steady state the power gained equals the power lost:
\begin{equation}
\frac{(qF)^2\tau}{m}=\frac{\hbar\omega_0}{\tau}
\quad\Longrightarrow\quad
\frac{\hbar}{\tau}=\frac{\hbar qF}{\sqrt{m\hbar\omega_0}} .
\label{eq:field}
\end{equation}
The coupling $\kappa$ has dropped out. It enters the energy through (\ref{eq:sharp}):
\begin{equation}
\bar x=\hbar\omega_0\left(\frac{\hbar}{\tau\kappa}\right)^2 .
\end{equation}
Take the occupation to be $e^{-\varepsilon/\theta}$. With the density of states $\propto\sqrt\varepsilon$ its mean energy is $3\theta/2$, so
\begin{equation}
\theta=\tfrac23\left(\hbar\omega_0+\bar x\right).
\end{equation}

\subsection*{Problem 6. Electrons in SiO$_2$ at MV/cm fields}
Treat the conduction electrons of SiO$_2$ by the model of Problem 5 with the assumed parameters $m=$ 0.5 $m_e$, $\hbar\omega_0=$ 0.15 eV and $\kappa=$ 0.1 eV. Decide for fields of 1, 2 and 4 MV/cm whether the sharp delta function passes the test (\ref{eq:crit}). Then find the emission rate at $E=\hbar\omega_0/2$ for the lowest field.

\textbf{Solution.} Equation (\ref{eq:field}) gives the width, and every final state is assigned $\Gamma=\hbar/(2\tau)$. The last column is the relative change of the emission rate at the mean energy, $S(\bar x,\Gamma)/\sqrt{\bar x}-1$.

\begin{center}
\begin{tabular}{cccccc}
$F$ (MV/cm) & $\hbar/\tau$ (eV) & $\bar x$ (eV) & $\theta$ (eV) & $(\hbar/\tau)/\theta$ & rate change (\%)\\ \hline
1 & 0.101 & 0.152 & 0.202 & 0.500 & 1.3\\
2 & 0.202 & 0.610 & 0.506 & 0.398 & 0.34\\
4 & 0.403 & 2.44 & 1.73 & 0.234 & 0.085
\end{tabular}
\end{center}

\emph{Rates.} At the mean energy the broadening changes the emission rate by less than 2 percent at all three fields. The sharp rule may be used for this rate.

\emph{Occupations.} The ratio $(\hbar/\tau)/\theta$ falls from field to field but stays above one fifth. Between the half-maximum points the occupation changes by a factor of 1.65 at the lowest field and 1.26 at the highest. The second condition in (\ref{eq:crit}) is not met, so the occupation may not be treated as constant across the line.

\emph{Phonon steps.} At the two higher fields $\hbar/\tau$ exceeds $\hbar\omega_0$. The final energies after one emission are then spread over more than one phonon energy.

\emph{Below threshold.} At $E=\hbar\omega_0/2$ one has $x=-\hbar\omega_0/2$, and the sharp rule gives no emission. With the width of the lowest field, (\ref{eq:S}) gives
\begin{equation}
\left.\frac{\hbar}{\tau}\right|_{E=\hbar\omega_0/2}=\kappa\,\frac{S(-\hbar\omega_0/2,\Gamma)}{\sqrt{\hbar\omega_0}},
\end{equation}
which is 22.6 meV, or a rate of 3.44 × 10¹³ s$^{-1}$. The tail formula (\ref{eq:tail}) gives 23.8 meV. The broadened value is more than a fifth of the width at the mean energy.

In this model the golden rule therefore holds for the emission rate at the mean energy, but not for the threshold or for occupations resolved within $\hbar/\tau$.